# Straight phase boundaries and a triple point on GaN(0001): a numerical check

```python
"""Surface phase boundaries of GaN(0001) exchanging Ga and H.

Result under test: with bulk GaN in equilibrium, a surface phase of fixed
composition has the grand potential per 2x2 cell
    Omega = e - a*x - h*y,
x = Ga chemical potential from bulk Ga (eV), y = H chemical potential from
half an H2 molecule at 0 K (eV), a = excess of Ga over N, h = number of H.
Boundaries are straight, dy/dx = -(a_i-a_j)/(h_i-h_j), and three phases with
non-collinear (a,h) meet in one triple point.
The energies e are round model parameters, not computed GaN energies.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import comb, gammaln

KB = sc.k / sc.e                       # eV/K
CM = sc.h * sc.c * 100 / sc.e          # eV per cm^-1
TORR = sc.torr                         # Pa
T = 1300.0                             # K
KT = KB * T
P_H2 = 300.0                           # Torr
H_FORM = -1.2                          # eV per GaN pair, rough

names = ["Ga adatom", "3 Ga-H", "N-H + Ga-H"]
added = [(1, 0, 0), (0, 0, 3), (0, 1, 2)]      # added Ga, N, H per 2x2 cell
e = np.array([-2.0, -4.4, -2.5])               # eV per 2x2 cell
comp = np.array([(g - n, h) for g, n, h in added], float)
pairs = [(0, 1, 2), (0, 2, 1), (1, 2, 0)]      # i, j, third phase

# ---- raw slabs with arbitrary absolute energy zeros (eV)
E_GA, E_H, G_GAN, BACK = -3.0, -3.4, -9.0, 5.0


def make_slab(extra, energy, bilayers, cells):
    """Total free energy and atom numbers of a slab of several 2x2 cells."""
    g, n, h = extra
    total = cells * (4 * bilayers * G_GAN + BACK + energy
                     + g * E_GA + n * (G_GAN - E_GA) + h * E_H)
    return (total, cells * (4 * bilayers + g),
            cells * (4 * bilayers + n), cells * h, cells)


def omega(slab, x, y):
    """Grand potential per 2x2 cell from the definition."""
    total, n_ga, n_n, n_h, cells = slab
    mu_ga, mu_h = E_GA + x, E_H + y
    mu_n = G_GAN - mu_ga
    return (total - n_ga * mu_ga - n_n * mu_n - n_h * mu_h) / cells - BACK


slabs = [make_slab(added[0], e[0], 6, 1), make_slab(added[1], e[1], 9, 4),
         make_slab(added[2], e[2], 7, 3)]


def triple(energies):
    """Solve Omega + a*x + h*y = e for x, y, Omega."""
    matrix = np.column_stack([comp, np.ones(3)])
    return np.linalg.solve(matrix, energies)


def slope(i, j):
    da, dh = comp[i] - comp[j]
    return -da / dh


x0, y0, om0 = triple(e)
det = np.linalg.det(np.column_stack([comp, np.ones(3)]))
assert H_FORM < x0 < 0 and y0 < 0

# ---- boundaries located by root finding on the raw slabs
for i, j, k in pairs:
    xs = np.array([-1.2, -0.9, -0.5, -0.1])
    ys = np.array([brentq(lambda y: omega(slabs[i], x, y)
                          - omega(slabs[j], x, y), -10, 10) for x in xs])
    assert np.allclose(np.diff(ys) / np.diff(xs), slope(i, j), atol=1e-8)
    assert np.allclose(ys, y0 + slope(i, j) * (xs - x0), atol=1e-8)

# ---- vertical and horizontal boundaries against the bare surface
bare = make_slab((0, 0, 0), 0.0, 8, 2)
vertical = [brentq(lambda x: omega(bare, x, y) - omega(slabs[0], x, y), -9, 9)
            for y in (-1.5, -0.5)]
horizontal = [brentq(lambda y: omega(bare, x, y) - omega(slabs[1], x, y), -9, 9)
              for x in (-1.0, -0.2)]
assert np.allclose(vertical, e[0] / comp[0, 0], atol=1e-8)
assert np.allclose(horizontal, e[1] / comp[1, 1], atol=1e-8)


# ---- triple point from a map of the most stable phase
def meeting_points(slab_list):
    gx = np.linspace(-1.1993, -0.0007, 600)
    gy = np.linspace(-1.5991, -0.5003, 550)
    xx, yy = np.meshgrid(gx, gy, indexing="ij")
    label = np.argmin([omega(s, xx, yy) for s in slab_list], axis=0)
    assert set(np.unique(label)) == {0, 1, 2}
    win = np.lib.stride_tricks.sliding_window_view(label, (3, 3))
    hit = np.ones(win.shape[:2], bool)
    for phase in range(3):
        hit &= (win == phase).any(axis=(2, 3))
    ix, iy = np.nonzero(hit)
    return gx[ix + 1], gy[iy + 1]


mx, my = meeting_points(slabs)
assert len(mx) > 0
assert np.max(np.abs(mx - x0)) < 0.005 and np.max(np.abs(my - y0)) < 0.005
collinear = [slabs[0], slabs[1], make_slab((0, 1, 6), -6.0, 7, 1)]
assert len(meeting_points(collinear)[0]) == 0

# ---- which half of each line is a real boundary
rays = []
for i, j, k in pairs:
    dc = comp[i] - comp[j]
    d = np.array([-dc[1], dc[0]]) / np.hypot(*dc)
    if d @ (comp[k] - comp[i]) > 0:
        d = -d
    rays.append(d)
    for sign in (1, -1):
        px, py = np.array([x0, y0]) + sign * 0.2 * d
        gap = omega(slabs[k], px, py) - omega(slabs[i], px, py)
        assert sign * gap > 0.01


# ---- ideal diatomic gas
def gas_mu(pressure, mass, b_rot, w_vib):
    """Chemical potential per atom (eV), from the molecule at 0 K."""
    lam = sc.h / np.sqrt(2 * np.pi * mass * sc.k * T)
    jj = np.arange(500)
    z_rot = 0.5 * np.sum((2*jj + 1) * np.exp(-b_rot*CM*jj*(jj + 1)/KT))
    z_vib = 1 / (1 - np.exp(-w_vib * CM / KT))
    return -0.5 * KT * np.log(sc.k*T*z_rot*z_vib/(pressure*TORR*lam**3))


M_H2 = 2 * (sc.m_p + sc.m_e)
H2 = (M_H2, 60.0, 4400.0)              # rough B and frequency in cm^-1
N2 = (28 * sc.atomic_mass, 2.0, 2400.0)


def pressure_for(y, gas):
    return P_H2 * np.exp(2 * (y - gas_mu(P_H2, *gas)) / KT)


# explicit box levels, ortho/para levels and vibrational levels
box = 1e-6
n = np.arange(1, 400001, dtype=float)
z_box = np.sum(np.exp(-sc.h**2 * n**2 / (8*M_H2*box**2*sc.k*T)))**3
J = np.arange(60)
spin_weight = np.where(J % 2 == 0, 0.25, 0.75)
z_j = np.sum(spin_weight * (2*J + 1) * np.exp(-H2[1]*CM*J*(J + 1)/KT))
z_v = np.sum(np.exp(-H2[2] * CM * np.arange(40) / KT))
molecules = P_H2 * TORR * box**3 / (sc.k * T)
mu_levels = -0.5 * KT * np.log(z_box * z_j * z_v / molecules)
y_op = gas_mu(P_H2, *H2)
assert abs(mu_levels - y_op) < 1e-4
p_triple = pressure_for(y0, H2)
assert abs(gas_mu(p_triple, *H2) - y0) < 1e-10

# ---- order of phases at the operating hydrogen pressure
x_23 = x0 + (y_op - y0) / slope(1, 2)
x_12 = x0 + (y_op - y0) / slope(0, 1)
seen = [int(np.argmin([omega(s, x, y_op) for s in slabs]))
        for x in (x_23 - 0.01, x_23 + 0.01, x_12 - 0.01, x_12 + 0.01)]
assert seen == [2, 1, 1, 0]

# ---- variable H coverage: curved boundary, local slope rule
e_cover = np.array([0.0, -1.5, -3.0, -4.4, -4.9])    # 0 to 4 H per cell
count = np.arange(5)


def cover(y):
    weight = comb(4, count) * np.exp(-(e_cover - count * y) / KT)
    return -KT * np.log(weight.sum()), (count * weight).sum() / weight.sum()


def x_curved(y):
    """Boundary between Ga adatom phase and variable-coverage phase."""
    return brentq(lambda x: omega(slabs[0], x, y) - cover(y)[0], -9, 9)


curved = []
for y in (-1.5, y0):
    step = 1e-4
    local = 2 * step / (x_curved(y + step) - x_curved(y - step))
    mean_h = cover(y)[1]
    assert abs(local - (-(1 - 0) / (0 - mean_h))) < 1e-5
    curved.append((y, mean_h, local))
assert abs(curved[0][2] - curved[1][2]) > 0.05


# ---- neglected effects, rough estimates
# H vibrations: here e is read as purely electronic, so the zero-point energy
# of H2 is subtracted; if e already contains it, this would count it twice.
# Random H sites: placement entropy is given to the 3 Ga-H phase only.
# Softer Ga adatom: relative to harmonic bulk Ga, not to the real liquid.
def vib_free(wavenumbers):
    w = np.array(wavenumbers) * CM
    return np.sum(w / 2 + KT * np.log(1 - np.exp(-w / KT)))


levels = (np.arange(2000) + 0.5) * 600 * CM
assert abs(vib_free([600]) + KT*np.log(np.exp(-levels/KT).sum())) < 1e-10
zpe_half = H2[2] * CM / 4
f_gah = vib_free([1900, 600, 600]) - zpe_half        # rough modes, cm^-1
f_nh = vib_free([3300, 800, 800]) - zpe_half
vib_shift = np.array([0, 3 * f_gah, f_gah + f_nh])
s_random = -4 * (0.25*np.log(0.25) + 0.75*np.log(0.75))
sites = 4e6
ln_ways = gammaln(sites+1) - gammaln(sites/4+1) - gammaln(3*sites/4+1)
assert abs(ln_ways / (sites / 4) - s_random) < 1e-4
random_shift = np.array([0, -KT * s_random, 0])
soft_shift = np.array([3 * KT * np.log(0.7), 0, 0])
cases = [("H vibrations", vib_shift), ("random H sites", random_shift),
         ("Ga adatom modes 30% softer", soft_shift),
         ("all three", vib_shift + random_shift + soft_shift)]


def share(y, x=-0.2):
    """Share of 3 Ga-H cells among independent cells of two kinds."""
    diff = omega(slabs[1], x, y) - omega(slabs[0], x, y)
    return 1 / (1 + np.exp(diff / KT))


width = (brentq(lambda y: share(y) - 0.9, -2, 0)
         - brentq(lambda y: share(y) - 0.1, -2, 0))
assert abs(width - 2*np.log(9)*KT/abs(comp[0, 1]-comp[1, 1])) < 1e-8
area = 4 * np.sqrt(3) / 2 * 0.32**2                   # nm^2, rough lattice
pv = P_H2 * TORR * area * 0.3 * 1e-27 / sc.e
mu_n = H_FORM - x0
log_p_n2 = np.log10(P_H2) + 2*(mu_n - gas_mu(P_H2, *N2))/KT/np.log(10)

# ---- output
print(f"T = {T:.0f} K, kT = {KT:.4f} eV, H2 pressure = {P_H2:.0f} Torr")
print(f"GaN formation energy (rough) = {H_FORM:.1f} eV")
for name, c, en in zip(names, comp, e):
    print(f"{name}: a = {c[0]:.0f}, h = {c[1]:.0f}, e = {en:.1f} eV per 2x2")
print(f"determinant of the triple-point system = {det:.1f}")
for (i, j, k), d in zip(pairs, rays):
    print(f"{names[i]} | {names[j]}: slope = {slope(i, j):.4f}, "
          f"real half along (x,y) = ({d[0]:.3f}, {d[1]:.3f})")
print(f"triple point: x = {x0:.4f} eV, y = {y0:.4f} eV")
print(f"Omega there = {om0:.4f} eV per 2x2 = {om0/area:.2f} eV/nm2")
print(f"2x2 area (lattice constant 0.32 nm) = {area:.3f} nm2")
print(f"triple point from map: x = {mx.mean():.3f}, y = {my.mean():.3f} eV")
print(f"bare | Ga adatom: vertical at x = {vertical[0]:.3f} eV")
print(f"bare | 3 Ga-H: horizontal at y = {horizontal[0]:.3f} eV")
print(f"3 Ga-H | Ga adatom at x = 0: y = {y0 - slope(0, 1)*x0:.3f} eV")
for i, j in ((0, 2), (1, 2)):
    edge = y0 + slope(i, j) * (H_FORM - x0)
    print(f"{names[i]} | {names[j]} at x = {H_FORM}: y = {edge:.3f} eV")
print(f"H2 pressure at triple point = {p_triple:.1f} Torr")
print(f"y at operating pressure = {y_op:.4f} eV")
print(f"y from explicit level sums = {mu_levels:.4f} eV")
print(f"y change per decade of pressure = {KT*np.log(10)/2:.4f} eV")
print(f"operating line: N-H + Ga-H to 3 Ga-H at x = {x_23:.3f} eV")
print(f"operating line: 3 Ga-H to Ga adatom at x = {x_12:.3f} eV")
print("variable coverage, energies for 0-4 H (eV):", e_cover.tolist())
for y, mean_h, local in curved:
    print(f"  y = {y:.3f} eV: mean h = {mean_h:.3f}, slope = {local:.4f}")
print(f"vibrational shift per Ga-H = {f_gah:.3f} eV, per N-H = {f_nh:.3f} eV")
print(f"random H sites: {random_shift[1]:.3f} eV per 2x2")
print(f"softer Ga adatom: {soft_shift[0]:.3f} eV per 2x2")
for text, shift in cases:
    xc, yc, _ = triple(e + shift)
    print(f"triple with {text}: x = {xc:.3f}, y = {yc:.3f} eV, "
          f"p = {pressure_for(yc, H2):.3g} Torr")
for i in range(3):
    dx, dy, _ = triple(e + 0.1 * np.eye(3)[i]) - triple(e)
    print(f"e of {names[i]} +0.1 eV: dx = {dx:+.3f}, dy = {dy:+.3f} eV")
print(f"10-90% mixing width in y, 3 Ga-H | Ga adatom = {width:.3f} eV")
print(f"pV of a 0.3 nm layer = {pv:.1e} eV per 2x2")
print(f"N chemical potential at triple point = {mu_n:.3f} eV")
print(f"formal N2 equilibrium pressure = 10^{log_p_n2:.1f} Torr")
print("verified")
```

It prints:

```
T = 1300 K, kT = 0.1120 eV, H2 pressure = 300 Torr
GaN formation energy (rough) = -1.2 eV
Ga adatom: a = 1, h = 0, e = -2.0 eV per 2x2
3 Ga-H: a = 0, h = 3, e = -4.4 eV per 2x2
N-H + Ga-H: a = -1, h = 2, e = -2.5 eV per 2x2
determinant of the triple-point system = 4.0
Ga adatom | 3 Ga-H: slope = 0.3333, real half along (x,y) = (0.949, 0.316)
Ga adatom | N-H + Ga-H: slope = 1.0000, real half along (x,y) = (-0.707, -0.707)
3 Ga-H | N-H + Ga-H: slope = -1.0000, real half along (x,y) = (-0.707, 0.707)
triple point: x = -0.8250 eV, y = -1.0750 eV
Omega there = -1.1750 eV per 2x2 = -3.31 eV/nm2
2x2 area (lattice constant 0.32 nm) = 0.355 nm2
triple point from map: x = -0.826, y = -1.075 eV
bare | Ga adatom: vertical at x = -2.000 eV
bare | 3 Ga-H: horizontal at y = -1.467 eV
3 Ga-H | Ga adatom at x = 0: y = -0.800 eV
Ga adatom | N-H + Ga-H at x = -1.2: y = -1.450 eV
3 Ga-H | N-H + Ga-H at x = -1.2: y = -0.700 eV
H2 pressure at triple point = 121.7 Torr
y at operating pressure = -1.0245 eV
y from explicit level sums = -1.0245 eV
y change per decade of pressure = 0.1290 eV
operating line: N-H + Ga-H to 3 Ga-H at x = -0.876 eV
operating line: 3 Ga-H to Ga adatom at x = -0.673 eV
variable coverage, energies for 0-4 H (eV): [0.0, -1.5, -3.0, -4.4, -4.9]
  y = -1.500 eV: mean h = 1.655, slope = 0.6043
  y = -1.075 eV: mean h = 2.923, slope = 0.3421
vibrational shift per Ga-H = -0.121 eV, per N-H = 0.045 eV
random H sites: -0.252 eV per 2x2
softer Ga adatom: -0.120 eV per 2x2
triple with H vibrations: x = -0.950, y = -1.237 eV, p = 6.71 Torr
triple with random H sites: x = -0.951, y = -1.201 eV, p = 12.8 Torr
triple with Ga adatom modes 30% softer: x = -0.855, y = -1.045 eV, p = 208 Torr
triple with all three: x = -1.106, y = -1.333 eV, p = 1.21 Torr
e of Ga adatom +0.1 eV: dx = +0.025, dy = -0.025 eV
e of 3 Ga-H +0.1 eV: dx = +0.050, dy = +0.050 eV
e of N-H + Ga-H +0.1 eV: dx = -0.075, dy = -0.025 eV
10-90% mixing width in y, 3 Ga-H | Ga adatom = 0.164 eV
pV of a 0.3 nm layer = 2.7e-05 eV per 2x2
N chemical potential at triple point = -0.375 eV
formal N2 equilibrium pressure = 10^10.7 Torr
verified
```
